**Hidden spin polarization in an inversion-symmetric Rashba bilayer**

Two layers with Rashba couplings +α and −α, joined by tunnelling t, have doubly degenerate bands with zero total spin, yet each layer carries a spin of magnitude p = αk/√(t² + α²k²), opposite on the two layers. Here k is the in-plane wave number, and spin is in units of ħ/2. The program diagonalizes the Hamiltonian and asserts the spectrum, the layer spins and their independence of the basis chosen in each doublet. It also asserts the cancellation between partner layers for random matrices symmetric under combined inversion and time reversal, and the vanishing spin on the middle layer of a trilayer. Further assertions cover the splitting by a layer potential difference U, whose initial slope is p, and the first-order Dresselhaus splitting. For two model quantum wells the output shows p = 0.817 on the outer Fermi contour and 0.777 on the inner one. It also shows that a rough Dresselhaus term splits the outer doublet by 0.58 to 1.01 meV while hardly changing the layer-spin component along n = (k_y, −k_x)/k, and that screening triples the gate field needed for U = 2 meV. The Dresselhaus term also adds a spin component along k, which the program does not print. It reaches about 0.10 with the same sign on both layers, so the outer doublet acquires a net spin of up to about 0.20.

## Check in Python

```python
"""Hidden spin polarization in an inversion-symmetric Rashba bilayer.

Result under test: for
    H = c k^2 + alpha tau_z (k_y sigma_x - k_x sigma_y) - t tau_x
all bands are doubly degenerate, E = c k^2 -+ D, D = sqrt(t^2 + alpha^2 k^2),
the total spin of each doublet is zero, and the spin on layer 1 is -+ p n,
on layer 2 +- p n, with p = alpha k / D and n = (k_y, -k_x)/k.
Symbols: tau = layer, sigma = spin (units hbar/2), c = hbar^2/(2 m),
alpha = Rashba coupling, t = tunnelling, U = layer potential difference,
beta = layer-even Dresselhaus coupling. Energies in meV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expit

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pauli = (sx, sy, sz)
layer1, layer2 = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
rng = np.random.default_rng(7)


def bilayer(kx, ky, c, alpha, t, U=0.0, beta=0.0):
    return (c * (kx**2 + ky**2) * np.eye(4)
            + alpha * np.kron(sz, ky * sx - kx * sy)
            - t * np.kron(sx, one) + 0.5 * U * np.kron(sz, one)
            + beta * np.kron(one, kx * sx - ky * sy))


def spin_sum(states, site_projector):
    """Spin vector on the chosen site, summed over the given states."""
    return np.array([np.trace(states.conj().T @ np.kron(site_projector, s)
                              @ states).real for s in pauli])


# ---------- symmetry, spectrum and layer spin of the bilayer ----------
theta = np.kron(sx, 1j * sy)      # unitary part of inversion x time reversal
assert np.allclose(theta @ theta.conj(), -np.eye(4))
for _ in range(20):
    c, alpha, t = rng.uniform(0.3, 2.0, 3)
    kx, ky = rng.normal(size=2)
    k = np.hypot(kx, ky)
    normal = np.array([ky, -kx, 0.0]) / k
    H = bilayer(kx, ky, c, alpha, t)
    swap = np.kron(sx, one)
    assert np.allclose(swap @ H @ swap, bilayer(-kx, -ky, c, alpha, t))
    assert np.allclose(theta @ H.conj() @ theta.conj().T, H)
    energy, vec = np.linalg.eigh(H)
    D = np.sqrt(t**2 + (alpha * k)**2)
    p = alpha * k / D
    assert np.allclose(energy, c * k**2 + D * np.array([-1, -1, 1, 1]))
    for sign, pair in ((-1, vec[:, :2]), (1, vec[:, 2:])):
        random = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
        mixed = pair @ np.linalg.qr(random)[0]
        for states in (pair, mixed):
            assert np.allclose(spin_sum(states, layer1), sign * p * normal)
            assert np.allclose(spin_sum(states, layer2), -sign * p * normal)
        weight = np.trace(pair.conj().T @ np.kron(layer1, one) @ pair).real
        assert np.isclose(weight, 1.0)
    # members of the doublets with definite spin along the normal
    spin_n = np.kron(one, normal[0] * sx + normal[1] * sy)
    assert np.allclose(H @ spin_n, spin_n @ H)
    _, member = np.linalg.eigh(H + 0.01 * D * spin_n)
    for column, sign, s in ((0, -1, -1), (1, -1, 1), (2, 1, -1), (3, 1, 1)):
        v = member[:, column]
        assert np.isclose((v.conj() @ spin_n @ v).real, s)
        assert np.isclose(np.sum(abs(v[:2])**2), (1 + sign * s * p) / 2)
    # layer potential: splitting, weak-potential slope, spin of lowest state
    for U in (1e-4, 0.7):
        split_e, split_v = np.linalg.eigh(bilayer(kx, ky, c, alpha, t, U))
        formula = (np.hypot(t, alpha * k + U / 2)
                   - np.hypot(t, alpha * k - U / 2))
        assert np.isclose(split_e[1] - split_e[0], formula, atol=1e-11)
        assert np.isclose(split_e[3] - split_e[2], formula, atol=1e-11)
        if U < 1e-3:
            assert np.isclose((split_e[1] - split_e[0]) / U, p, atol=1e-6)
        else:
            assert np.allclose(spin_sum(split_v[:, :1], np.eye(2)), normal)
    # small Dresselhaus term: first-order splitting of the lower doublet
    beta = 1e-5
    e_d = np.linalg.eigvalsh(bilayer(kx, ky, c, alpha, t, beta=beta))
    phi = np.arctan2(ky, kx)
    first = 2 * beta * k * np.hypot(np.sin(2 * phi), t / D * np.cos(2 * phi))
    assert np.isclose(e_d[1] - e_d[0], first, rtol=1e-3, atol=1e-10)

# no layer spin at k = 0 when the layers are coupled
_, vec0 = np.linalg.eigh(bilayer(0, 0, 1, 1, 0.5))
assert np.allclose(spin_sum(vec0[:, :2], layer1), 0)

# ---------- general theorem: random PT-symmetric matrices ----------
largest = 0.0
theta_big = np.kron(np.kron(sx, np.eye(3)), 1j * sy)
first_half = np.kron(layer1, np.eye(3))
second_half = np.kron(layer2, np.eye(3))
for _ in range(10):
    A = rng.normal(size=(12, 12)) + 1j * rng.normal(size=(12, 12))
    A = A + A.conj().T
    e_r, v_r = np.linalg.eigh(A + theta_big @ A.conj() @ theta_big.conj().T)
    assert np.allclose(e_r[::2], e_r[1::2])
    for j in range(0, 12, 2):
        S1 = spin_sum(v_r[:, j:j + 2], first_half)
        S2 = spin_sum(v_r[:, j:j + 2], second_half)
        assert np.allclose(S1, -S2, atol=1e-8)
        largest = max(largest, np.linalg.norm(S1))
assert largest > 0.1

# trilayer: inversion maps the middle layer to itself, so its spin vanishes
hop = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
H3 = (np.kron(np.diag([1, 0, -1]), 0.4 * sx - 0.9 * sy)
      - 0.6 * np.kron(hop, one) + 0.3 * np.kron(np.diag([0, 1, 0]), one))
e3, v3 = np.linalg.eigh(H3)
assert np.allclose(e3[::2], e3[1::2])
for j in (0, 2, 4):
    assert np.allclose(spin_sum(v3[:, j:j + 2], np.diag([0, 1, 0])), 0)
assert np.linalg.norm(spin_sum(v3[:, :2], np.diag([1, 0, 0]))) > 0.1

# only inversion (Zeeman field added): even spin; only time reversal: odd spin
zeeman = np.kron(one, 0.3 * sx + 0.5 * sy + 0.7 * sz)
spins = []
for q in (1, -1):
    Hq = bilayer(0.8 * q, 0.5 * q, 1, 1, 0.6)
    _, v_b = np.linalg.eigh(Hq + zeeman)
    _, v_u = np.linalg.eigh(bilayer(0.8 * q, 0.5 * q, 1, 1, 0.6, U=0.5))
    spins.append((spin_sum(v_b[:, :1], np.eye(2)),
                  spin_sum(v_u[:, :1], np.eye(2))))
assert np.allclose(spins[0][0], spins[1][0])
assert np.allclose(spins[0][1], -spins[1][1])
assert min(np.linalg.norm(s) for s in spins[0]) > 0.1

# ---------- worked example: two coupled narrow-gap quantum wells ----------
mass, alpha, t = 0.05, 15.0, 2.0       # m_e, meV nm, meV
density_cm = 1.0e12                    # total electrons per cm^2
density = density_cm * 1e-14           # per nm^2
distance, width, U = 15.0, 10.0, 2.0   # nm, nm, meV
permittivity, temperature, mobility = 14.0, 4.0, 1.0e5
gamma, gap, rashba_coeff = 27.0, 400.0, 1.2   # meV nm^3, meV, nm^2
c = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e21
kT = const.k * temperature / const.e * 1e3

fermi = np.pi * c * density - alpha**2 / (2 * c)
assert fermi > t
root = np.sqrt((np.pi * density)**2 - (fermi**2 - t**2) / c**2)
k_outer = np.sqrt(np.pi * density + root)
k_inner = np.sqrt(np.pi * density - root)


def crossing(band):
    return brentq(lambda q: np.linalg.eigvalsh(
        bilayer(q, 0, c, alpha, t))[band] - fermi, 0, 1, xtol=1e-13)


assert np.isclose(crossing(0), k_outer, rtol=1e-8)
assert np.isclose(crossing(2), k_inner, rtol=1e-8)
assert np.isclose((crossing(0)**2 + crossing(2)**2) / (2 * np.pi), density)


def charge_imbalance(U, alpha):
    """n2 - n1 per nm^2 at fixed total density and temperature."""
    k = np.linspace(0, 0.4, 4001)
    H = (c * k[:, None, None]**2 * np.eye(4)
         - alpha * k[:, None, None] * np.kron(sz, sy)
         - t * np.kron(sx, one) + 0.5 * U * np.kron(sz, one))
    e, v = np.linalg.eigh(H)
    tau = np.sum(abs(v[:, :2, :])**2 - abs(v[:, 2:, :])**2, axis=1)

    def integral(mu, weight):
        filled = np.sum(expit((mu - e) / kT) * weight, axis=1)
        return trapezoid(k * filled, k) / (2 * np.pi)

    mu = brentq(lambda x: integral(x, 1.0) - density, -20, 80)
    return -integral(mu, tau)


# without Rashba coupling the transfer is U times the 2D density of states
assert np.isclose(charge_imbalance(U, 0.0), U / (2 * np.pi * c), rtol=2e-3)
imbalance = charge_imbalance(U, alpha)
coulomb = const.e / const.epsilon_0 * 1e12          # e^2/eps0 in meV nm
hartree = coulomb * distance * imbalance / (2 * permittivity)
bare_field = U / distance                           # meV/nm
gate_field = (U + hartree) / distance

# Dresselhaus coupling at the outer contour, all directions of k
beta = gamma * (np.pi / width)**2
gaps0, gapsU, spin_layer1 = [], [], []
for phi in np.linspace(0, np.pi, 181):
    kx, ky = k_outer * np.cos(phi), k_outer * np.sin(phi)
    e0, v0 = np.linalg.eigh(bilayer(kx, ky, c, alpha, t, beta=beta))
    eU = np.linalg.eigvalsh(bilayer(kx, ky, c, alpha, t, U, beta))
    gaps0.append(e0[1] - e0[0])
    gapsU.append(eU[1] - eU[0])
    spin_layer1.append(spin_sum(v0[:, :2], layer1)
                       @ np.array([ky, -kx, 0]) / k_outer)

lifetime = mass * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / lifetime / const.e * 1e3
delta_alpha = rashba_coeff * gate_field
confinement = c * (np.pi / width)**2

print(f"effective mass = {mass} m_e; c = hbar^2/2m = {c:.1f} meV nm^2")
print(f"Rashba coupling alpha = {alpha} meV nm; tunnelling t = {t} meV")
print(f"total electron density = {density_cm:.1e} cm^-2")
print(f"well distance = {distance} nm; well width = {width} nm")
print(f"layer potential difference U = {U} meV")
print(f"Fermi energy (from c k^2 = 0) = {fermi:.2f} meV")
for name, index, sign, k in (("outer contour, lower doublet", 0, -1, k_outer),
                             ("inner contour, upper doublet", 2, 1, k_inner)):
    e, v = np.linalg.eigh(bilayer(k, 0, c, alpha, t))
    pair = v[:, index:index + 2]
    S1, S2 = spin_sum(pair, layer1), spin_sum(pair, layer2)
    eU = np.linalg.eigvalsh(bilayer(k, 0, c, alpha, t, U))
    D = np.hypot(t, alpha * k)
    p = alpha * k / D
    assert np.isclose(-S1[1], sign * p)
    print(f"{name}: k_F = {k:.4f} nm^-1")
    print(f"  alpha k = {alpha * k:.3f} meV; D = {D:.3f} meV")
    print(f"  separation of doublets 2D = {2 * D:.3f} meV")
    print(f"  polarization p = {p:.3f}")
    print(f"  spin along n: layer 1 {-S1[1]:+.3f}, layer 2 {-S2[1]:+.3f}")
    print(f"  layer-1 weights of members: {(1+p)/2:.3f}, {(1-p)/2:.3f}")
    print(f"  splitting with U = {eU[index+1] - eU[index]:.3f} meV")
    print(f"  weak-potential estimate U p = {U * p:.3f} meV")
print("Neglected effects (rough inputs):")
print(f"Dresselhaus gamma = {gamma} meV nm^3; beta = {beta:.2f} meV nm")
print(f"  cubic/linear size k_F^2/(pi/w)^2 = "
      f"{k_outer**2 / (np.pi / width)**2:.2f} (outer contour)")
print(f"  splitting at U=0: {min(gaps0):.2f} to {max(gaps0):.2f} meV")
print(f"  splitting with U: {min(gapsU):.2f} to {max(gapsU):.2f} meV")
print(f"  layer-1 spin along n, lower pair: {min(spin_layer1):.3f}"
      f" to {max(spin_layer1):.3f}")
print(f"relative permittivity = {permittivity}")
print(f"charge imbalance n2-n1 = {imbalance * 1e14:.2e} cm^-2")
print(f"Hartree energy opposing the gate = {hartree:.2f} meV")
print(f"field without screening = {10 * bare_field:.2f} kV/cm")
print(f"field with screening = {10 * gate_field:.2f} kV/cm")
print(f"screening factor = {gate_field / bare_field:.2f}")
print(f"Rashba field coefficient = {rashba_coeff} nm^2")
print(f"  gate change of alpha, at most = {delta_alpha:.2f} meV nm")
print(f"  its splitting 2 dalpha k_F = {2*delta_alpha*k_outer:.2f} meV")
print(f"temperature = {temperature} K; kT = {kT:.3f} meV")
print(f"mobility = {mobility:.1e} cm2/Vs; lifetime = {lifetime*1e12:.2f} ps")
print(f"  broadening hbar/lifetime = {broadening:.3f} meV")
print(f"band gap = {gap} meV; mass change 2E_F/gap = {2*fermi/gap:.2f}")
print(f"next subband (hard walls) = {3 * confinement:.0f} meV higher")
print("success")
```

Output:

```
effective mass = 0.05 m_e; c = hbar^2/2m = 762.0 meV nm^2
Rashba coupling alpha = 15.0 meV nm; tunnelling t = 2.0 meV
total electron density = 1.0e+12 cm^-2
well distance = 15.0 nm; well width = 10.0 nm
layer potential difference U = 2.0 meV
Fermi energy (from c k^2 = 0) = 23.79 meV
outer contour, lower doublet: k_F = 0.1891 nm^-1
  alpha k = 2.837 meV; D = 3.471 meV
  separation of doublets 2D = 6.943 meV
  polarization p = 0.817
  spin along n: layer 1 -0.817, layer 2 +0.817
  layer-1 weights of members: 0.909, 0.091
  splitting with U = 1.611 meV
  weak-potential estimate U p = 1.635 meV
inner contour, upper doublet: k_F = 0.1645 nm^-1
  alpha k = 2.467 meV; D = 3.176 meV
  separation of doublets 2D = 6.352 meV
  polarization p = 0.777
  spin along n: layer 1 +0.777, layer 2 -0.777
  layer-1 weights of members: 0.888, 0.112
  splitting with U = 1.522 meV
  weak-potential estimate U p = 1.554 meV
Neglected effects (rough inputs):
Dresselhaus gamma = 27.0 meV nm^3; beta = 2.66 meV nm
  cubic/linear size k_F^2/(pi/w)^2 = 0.36 (outer contour)
  splitting at U=0: 0.58 to 1.01 meV
  splitting with U: 0.60 to 2.62 meV
  layer-1 spin along n, lower pair: -0.818 to -0.816
relative permittivity = 14.0
charge imbalance n2-n1 = 4.18e+10 cm^-2
Hartree energy opposing the gate = 4.05 meV
field without screening = 1.33 kV/cm
field with screening = 4.03 kV/cm
screening factor = 3.02
Rashba field coefficient = 1.2 nm^2
  gate change of alpha, at most = 0.48 meV nm
  its splitting 2 dalpha k_F = 0.18 meV
temperature = 4.0 K; kT = 0.345 meV
mobility = 1.0e+05 cm2/Vs; lifetime = 2.84 ps
  broadening hbar/lifetime = 0.232 meV
band gap = 400.0 meV; mass change 2E_F/gap = 0.12
next subband (hard walls) = 226 meV higher
success
```
